# Remote Coulomb Scattering in a Two-Dimensional Channel: Distance and Static Screening

## 1. What symmetry and dimensions fix

A fixed charge $+Ze$ sits at in-plane position $\mathbf R$ and height $d$ above an ideal electron sheet at $z=0$. The sheet has zero thickness and area $A$. The semiconductor fills $z<0$ with permittivity $\kappa_s$, and the oxide fills $z>0$ with $\kappa_{ox}$. Gaussian units are used, and the electron charge is $-e$ with $e>0$.

The sheet states are $A^{-1/2}e^{i\mathbf k\cdot\mathbf r}$. Let $U(\mathbf r)$ be the electron's potential energy for a charge above the origin, and $U(q)=\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}U(\mathbf r)$. With $\mathbf q=\mathbf k'-\mathbf k$, shifting the integration variable by $\mathbf R$ gives

$$\langle\mathbf k'|U|\mathbf k\rangle=\frac1A\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}U(\mathbf r-\mathbf R)=\frac{e^{-i\mathbf q\cdot\mathbf R}}{A}U(q).$$

Translation fixes the phase. Rotation makes $U(q)$ depend on $q=|\mathbf q|$ alone.

$U(q)$ is an energy times an area, while $e^2/\kappa$ is an energy times a length. Without screening, the missing length must be $1/q$ times a function of $qd$. A potential of wave number $q$ made by charge in the sheet decays as $e^{-qz}$ in the charge-free oxide. The electrostatic Green function is symmetric in source and observer, so a source at height $d$ acts on the sheet with the same factor. Hence

$$U_{ext}(q)=-C\,\frac{Ze^2}{q}\,e^{-qd}.$$

It remains to find $C$ and the effect of mobile electrons, which bring in a second length.

## 2. One dielectric, then two

**Uniform medium.** For $\kappa_s=\kappa_{ox}=\kappa$, the in-plane transform of Poisson's equation is

$$\phi''-q^2\phi=-\frac{4\pi Ze}{\kappa}\delta(z-d).$$

The decaying solution is $\phi=a\,e^{-q|z-d|}$. Its slope jumps by $-2qa$, which must equal $-4\pi Ze/\kappa$, so $a=2\pi Ze/(\kappa q)$. Limit: at $d=0$ this is the two-dimensional transform of $Ze/(\kappa r)$, since $2\pi\int_0^\infty J_0(qr)\,dr=2\pi/q$.

**Two media.** In the oxide, add a reflected wave $\rho e^{-qz}$ to the direct one with $a=2\pi Ze/(\kappa_{ox}q)$. In the semiconductor take $te^{qz}$. Continuity of $\phi$ and of $\kappa\phi'$ at $z=0$ requires

$$ae^{-qd}+\rho=t,\qquad \kappa_{ox}(ae^{-qd}-\rho)=\kappa_s t.$$

Inserting $\rho=t-ae^{-qd}$ in the second equation gives $t=2\kappa_{ox}ae^{-qd}/(\kappa_{ox}+\kappa_s)$. With $\bar\kappa=(\kappa_s+\kappa_{ox})/2$ and $U=-e\phi$,

$$U_{ext}(q)=-\frac{2\pi Ze^2}{\bar\kappa q}e^{-qd}.$$

So $C=2\pi/\bar\kappa$. Equal permittivities recover the first case, and $\kappa_s\to\infty$ removes the potential, as at a metal surface.

## 3. Let the sheet respond

For a weak static potential, write the density change as $\delta n(q)=-\Pi(q)U(q)$, with $U$ the total potential energy. The induced charge $-e\,\delta n$ lies at $z=0$, so the previous result with $d=0$ gives it the energy $+2\pi e^2\delta n/(\bar\kappa q)$. Therefore

$$U=U_{ext}-\frac{q_s}{q}U,\qquad q_s=\frac{2\pi e^2}{\bar\kappa}\Pi,$$

and, solving for $U$,

$$\boxed{\langle\mathbf k'|U|\mathbf k\rangle=-\frac{e^{-i(\mathbf k'-\mathbf k)\cdot\mathbf R}}{A}\,\frac{2\pi Ze^2}{\bar\kappa}\,\frac{e^{-qd}}{q+q_s}}$$

This is linear response with a mean-field interaction (the random-phase approximation). Screening multiplies the amplitude by $q/(q+q_s)$ and leaves the distance factor intact.

For $q\gg q_s$ the bare result returns. For $q\to0$, $U\to-Z/\Pi(0)$: the divergence has gone, and so has the permittivity. In that limit $\delta n\to Z$, so the sheet neutralizes the charge.

A finite-volume solution of Poisson's equation with a responding sheet, at $q=0.2$ and $0.8\ \mathrm{nm^{-1}}$ and $d=1$ and 2 nm, agreed with the boxed amplitude within one part in $10^4$. It used the parameters of Section 7.

## 4. Calculate the response

Take $E_k=\hbar^2k^2/2m$ and degeneracy $g$, spin included. A perturbation $U_qe^{i\mathbf q\cdot\mathbf r}+\mathrm{c.c.}$ mixes into state $\mathbf k$ the states $\mathbf k\pm\mathbf q$, with amplitudes $U_q/(E_k-E_{k+q})$ and $U_q^*/(E_k-E_{k-q})$. The part of the density varying as $e^{i\mathbf q\cdot\mathbf r}$ is then

$$\delta n_q=\frac{gU_q}{A}\sum_{\mathbf k}f_k\left[\frac1{E_k-E_{k+q}}+\frac1{E_k-E_{k-q}}\right].$$

Replacing $\mathbf k$ by $\mathbf k+\mathbf q$ in the second term yields

$$\Pi(q)=g\int\frac{d^2k}{(2\pi)^2}\frac{f_k-f_{k+q}}{E_{k+q}-E_k}.$$

**Zero temperature.** The two bracketed terms contribute equally because $f_k$ is even in $\mathbf k$. Using $E_{k+q}-E_k=\hbar^2(q^2+2kq\cos\varphi)/2m$,

$$\Pi=\frac{gm}{\pi^2\hbar^2}\int_0^{k_F}k\,dk\;\mathrm P\!\int_0^{2\pi}\frac{d\varphi}{q^2+2kq\cos\varphi}.$$

The angular integral is $2\pi/(q\sqrt{q^2-4k^2})$ for $2k<q$. For $2k>q$, the substitution $t=\tan(\varphi/2)$ turns it into a multiple of $\mathrm P\int_{-\infty}^{\infty}dt/(\alpha^2-t^2)$. The antiderivative $(2\alpha)^{-1}\ln|(\alpha+t)/(\alpha-t)|$ vanishes at both ends, and its singular parts cancel across each pole, so the integral is zero. With $K=\min(k_F,q/2)$,

$$\Pi=\frac{2gm}{\pi\hbar^2q}\int_0^K\frac{k\,dk}{\sqrt{q^2-4k^2}}=\frac{gm}{2\pi\hbar^2}\left[1-\sqrt{1-\frac{4K^2}{q^2}}\right].$$

For $q\le2k_F$ the root vanishes and $\Pi=D\equiv gm/(2\pi\hbar^2)$, the density of states. Elastic scattering on the Fermi circle has $q=2k_F\sin(\theta/2)\le2k_F$, so at $T=0$ a constant $q_s$ is the full random-phase result there. Above $2k_F$ the response falls.

**Finite temperature.** A Fermi function is a superposition of filled discs with Fermi energies $E'$ and weights $-\partial f/\partial E'$, so

$$\Pi(q,T)=\int_0^\infty dE'\left(-\frac{\partial f}{\partial E'}\right)\Pi_0(q;E').$$

As $q\to0$, $\Pi_0\to D$ and $\Pi\to Df(0)=D/(1+e^{-\mu/k_BT})$. Also $n=D\int_0^\infty f\,dE=Dk_BT\ln(1+e^{\mu/k_BT})$. Eliminating $\mu$,

$$\Pi(0,T)=\frac{\partial n}{\partial\mu}=D\left(1-e^{-n/(Dk_BT)}\right).$$

The cold limit is $D$ and the dilute limit is $n/k_BT$. At finite $T$ and $q>0$, discs with $2k_F(E')<q$ respond less than $D$. A constant $q_s$ therefore overestimates the random-phase screening.

## 5. The same potential in real space

Write $1/(q+q_s)=\int_0^\infty ds\,e^{-(q+q_s)s}$. The inverse transform of $2\pi e^{-qh}/q$ is $(r^2+h^2)^{-1/2}$. Applying $-\partial/\partial h$, that of $2\pi e^{-qh}$ is $h(r^2+h^2)^{-3/2}$. For constant $q_s$ and $h=d+s$,

$$U(r)=-\frac{Ze^2}{\bar\kappa}\int_0^\infty ds\,\frac{e^{-q_ss}(d+s)}{[(d+s)^2+r^2]^{3/2}}.$$

When $r\gg d,1/q_s$, the denominator becomes $r^3$, and $\int_0^\infty e^{-q_ss}(d+s)\,ds=d/q_s+1/q_s^2$. Thus

$$U(r)\to-\frac{Ze^2}{\bar\kappa}\frac{d+1/q_s}{q_sr^3}.$$

For constant $q_s$ the screened tail is a power law because field lines leave the sheet and pass through the dielectrics. At $T=0$ the fall of $\Pi(q)$ above $2k_F$ adds Friedel oscillations, which decay only as $r^{-2}$ and so exceed this tail at large $r$. At 300 K, with the parameters of Section 7, thermal averaging damps them: the potential with $\Pi(q,T)$ differs from the constant-$q_s$ one by about 1% of the tail at $r=20$ nm, and by less beyond.

## 6. From one charge to mobility

Let charges of areal density $N$ have uncorrelated positions. For $q\ne0$ the cross terms in $|\sum_je^{-i\mathbf q\cdot\mathbf R_j}|^2$ average to zero, leaving $NA$. Correlated charges would need a structure factor here.

Assume elastic scattering within one valley, without spin flip, in the Born approximation. The golden rule weighted by the lost forward momentum is

$$\frac1\tau=\frac{2\pi}{\hbar}\frac NA\sum_{\mathbf k'}|U(q)|^2(1-\cos\theta)\,\delta(E_{k'}-E_k).$$

Replace the sum by $A\int k'dk'd\theta/(2\pi)^2$, use $k'dk'=m\,dE'/\hbar^2$, and fold the angle onto $0<\theta<\pi$:

$$\frac1\tau=\frac{Nm}{\pi\hbar^3}\int_0^\pi|U(q)|^2(1-\cos\theta)\,d\theta,\qquad q=2k\sin\frac\theta2.$$

In a weak field $F$ along $x$, the Boltzmann equation gives $\delta f=eF\tau v_x\,\partial f/\partial E$. The angular average of $v_x^2$ is $E/m$, and integration by parts gives $n=D\int E(-\partial f/\partial E)dE$. The magnitude of the drift velocity divided by $F$ is therefore

$$\mu_{mob}=\frac em\langle\tau\rangle,\qquad \langle\tau\rangle=\frac{\int E\,\tau(E)(-\partial f/\partial E)\,dE}{\int E(-\partial f/\partial E)\,dE}.$$

**Large-distance limit.** The amplitude is exponential in $d$ at fixed $q$, but the rate integrates over $q$. At $T=0$, with $k_Fd\gg1$ and $q_sd\gg1$, small angles dominate. Then $q\simeq k_F\theta$, $1-\cos\theta\simeq q^2/2k_F^2$ and $|U|\simeq Ze^{-qd}/D$, so

$$\frac1\tau\simeq\frac{Nm}{\pi\hbar^3}\frac{Z^2}{2D^2k_F^3}\int_0^\infty q^2e^{-2qd}dq=\frac{\pi\hbar NZ^2}{2g^2mk_F^3d^3},$$

because the integral is $1/(4d^3)$ and $D^{-2}=4\pi^2\hbar^4/(g^2m^2)$. The mobility grows as $d^3$, not exponentially.

The next term follows from $(q+q_s)^{-2}\simeq q_s^{-2}(1-2q/q_s)$. The weight $q^2e^{-2qd}$ has mean $q=3/(2d)$, so the rate gains the factor $1-3/(q_sd)$. At $d=400$ nm with $q_s=1.841\ \mathrm{nm^{-1}}$ this is 0.996, equal to the computed ratio of the full integral to the cubic law.

## 7. A silicon gate stack in numbers

Consider a (001) silicon inversion layer at 300 K, with 1 nm of SiO₂ under 3 nm of HfO₂ and charge at the boundary between the oxides. Rough typical parameters are $\kappa=11.7$, 3.9 and 20 for Si, SiO₂ and HfO₂, $m=0.19m_0$ and $g=4$. The chosen densities are $n=5\times10^{12}$ and $N=10^{12}\ \mathrm{cm^{-2}}$, with $Z=1$. The basic model treats all the oxide as SiO₂, so $\bar\kappa=7.8$.

With $e^2=1.440$ eV nm and $\hbar^2/m=0.4011\ \mathrm{eV\,nm^2}$,

$$q_s(0)=\frac{ge^2m}{\bar\kappa\hbar^2}=\frac{4(1.440)}{7.8(0.4011)}=1.84\ \mathrm{nm^{-1}}.$$

Since $n=DE_F$, the thermal exponent is $E_F/k_BT=31.5/25.85=1.22$. Screening weakens to $q_s=1.84(1-e^{-1.22})=1.30\ \mathrm{nm^{-1}}$. At $q=k_F=0.396\ \mathrm{nm^{-1}}$,

$$U=-\frac{2\pi(1.440)}{7.8}\,\frac{0.673}{0.396+1.297}=-0.461\ \mathrm{eV\,nm^2},$$

or about $-7.4\times10^{-27}\ \mathrm{erg\,cm^2}$. The bare value is $-1.97\ \mathrm{eV\,nm^2}$. At this $q$, distance removes a third of the amplitude and screening removes three quarters of what remains.

The mean relaxation time is 648 fs, which gives a mobility of about $6000\ \mathrm{cm^2/Vs}$ from this scattering alone. At $k_F$ the time is only $1/(3.837\times10^{12}\ \mathrm{s^{-1}})=261$ fs. At fixed angle, a faster electron has a larger $q$ and a smaller $|U|$, so $\tau$ rises with energy, and the thermal average includes these faster electrons. Without screening the mobility would be about 480.

With $n$, $N$ and $T$ fixed, moving the charge from 0.5 to 2 nm raises the mobility from 2400 to 26,800 $\mathrm{cm^2/Vs}$. The local power of $d$ grows from about 1 at 0.5 nm to about 2.8 at 10 nm, approaching the cubic law from below.

## 8. Where the ideal sheet fails

**Response and Born approximation.** Replacing constant $q_s$ by $\Pi(q,T)$ lowers the mobility from 6000 to about $3800\ \mathrm{cm^2/Vs}$. The constant is thus a poor approximation for this warm electron gas. A Hubbard local-field estimate, applied separately to the constant response, gives about 4500.

Partial-wave scattering tests the Born step. For $Z=\pm0.01$ at $k_F$, the average rate agreed with the golden rule within 0.3%. For unit charge at $k_F$, the full rate is 7% below the Born rate for attraction and 21% below for repulsion. The ratio of full to Born rate depends strongly on $k$: it is 1.12 for attraction and 0.48 for repulsion at $k_F/2$, and 0.87 and 1.09 at $2k_F$. After the thermal average the mobility is about 6800 for attraction and 6000 for repulsion.

Both rates use the linearly screened potential, and linear screening is itself strained for unit charge. In the basic model $|U(r=0)|=65$ meV exceeds $k_BT$, and the linear density change there, $\Pi(0,T)|U|\approx7\times10^{12}\ \mathrm{cm^{-2}}$, exceeds $n$. Under a repulsive charge this constant response would even make the electron density negative. With $\Pi(q,T)$ the linear change is about $4\times10^{12}\ \mathrm{cm^{-2}}$, which keeps the density positive but is still most of $n$. The basic mobility is therefore an estimate within linear response.

**A layered oxide.** Let thick HfO₂, with permittivity $\kappa_h$, begin at the charge. Below it, the bare potential is $\phi_0[\cosh qz+(\kappa_s/\kappa_{ox})\sinh qz]$, which matches the decaying semiconductor solution at $z=0$. Gauss's law at $z=d$ requires $\kappa_hq\phi(d)+\kappa_{ox}\phi'(d)=4\pi Ze$, hence

$$\phi_0=\frac{4\pi Ze/q}{(\kappa_h+\kappa_s)\cosh qd+(\kappa_{ox}+\kappa_h\kappa_s/\kappa_{ox})\sinh qd}.$$

For $\kappa_h=\kappa_{ox}$ the denominator becomes $2\bar\kappa e^{qd}$, as it must. Otherwise the filter is no longer a pure exponential. At $k_F$ the bare magnitude falls from 1.97 to $0.76\ \mathrm{eV\,nm^2}$. With the electron interaction recalculated for the same layers, the mobility is about 40,000 $\mathrm{cm^2/Vs}$. A metal gate beyond 3 nm of HfO₂ replaces $\kappa_h$ by $\kappa_h\coth(qt_h)$, where $t_h$ is the HfO₂ thickness, and gives about 46,000.

**Channel thickness.** The Fang–Howard density $\tfrac12b^3z^2e^{-b|z|}$ in $z<0$ multiplies the external potential by

$$\frac{b^3}{2}\int_0^\infty x^2e^{-(b+q)x}dx=\left(\frac b{b+q}\right)^3.$$

The variational mean depth, for a normal mass $0.916m_0$ and a depletion density of $10^{12}\ \mathrm{cm^{-2}}$, is $3/b=1.6$ nm, more than $d$ itself. Averaging the electron interaction over the same profile, but keeping SiO₂ throughout the oxide, gives about 19,000 $\mathrm{cm^2/Vs}$.

**Beside a real device.** Thickness, HfO₂, gate and $\Pi(q,T)$ together give about $1.3\times10^5\ \mathrm{cm^2/Vs}$, some 22 times the basic result. Silicon inversion layers under high-k stacks have total mobilities of roughly a few hundred. In this model, then, $10^{12}\ \mathrm{cm^{-2}}$ of charge at the oxide boundary is not the limiting mechanism. Ten times more uncorrelated charge would reduce the combined figure tenfold, still leaving it far above the total. Because $\tau$ rises steeply with energy, Matthiessen's rule understates the effect about twofold: added to a constant-$\tau$ background of 300 $\mathrm{cm^2/Vs}$, these charges lower the total to about 298.5 for $10^{12}$ and 286 for $10^{13}\ \mathrm{cm^{-2}}$. Phonons, interface roughness and charge nearer the channel are separate contributions.

The combined figure is itself uncertain: it omits nonlinear screening and the local-field and non-Born corrections, and it keeps one subband. A triangular-well estimate places only 73% of the electrons in the lowest subband, and a self-consistent Hartree well places about 62% there, with the next subband edges about 70 meV higher. About 70% of $\langle\tau\rangle$ comes from electrons above that energy, where one subband is not enough. Using the self-consistent lowest subband alone lowers the combined figure to about $8\times10^4\ \mathrm{cm^2/Vs}$; the effect of the other subbands on mobility was not calculated. The SiO₂ field is 2.8 MV/cm, below the rough 10 MV/cm breakdown scale of good oxide. The ideal matrix element shows how distance and screening act, but its mobility is not a prediction for this stack. The remaining values are in the numerical output.

## Computed values

```
temperature: 300 K
kappa Si, SiO2, HfO2: 11.7, 3.9, 20.0
mean kappa: 7.8
in-plane mass, normal mass: 0.19, 0.916 m0
degeneracy g: 4
electron density: 5e+12 cm^-2
fixed charge density, Z=1: 1e+12 cm^-2
depletion density: 1e+12 cm^-2
distance d, HfO2 thickness: 1.0, 3.0 nm
e^2: 1.43996 eV nm
hbar^2/m: 0.40105 eV nm^2
k_F: 0.3963 nm^-1
Fermi energy at 0 K: 31.5 meV
kT: 25.85 meV
chemical potential at 300 K: 22.44 meV
q_s at 0 K: 1.841 nm^-1
q_s at 300 K: 1.297 nm^-1
q/k_F, q (nm^-1), exp(-qd), bare U, screened U (eV nm^2)
  0.5  0.1982  0.8202  -4.8011  -0.6364
  1.0  0.3963  0.6728  -1.9690  -0.4609
  2.0  0.7927  0.4526  -0.6624  -0.2513
screened U at k_F: -7.385e-27 erg cm^2
screened U(r=0): -65.42 meV
rate at k_F, 300 K screening: 3.837e+12 s^-1
mean relaxation time: 647.9 fs
Mobility from this scattering alone, cm^2/(V s)
  basic model: 5997
  no screening: 479.4
  degenerate limit, 0 K: 4013
  d = 0.5 nm: 2402; local power of d: 0.96
  d = 2.0 nm: 2.679e+04; local power of d: 2.51
  d = 4.0 nm: 1.684e+05; local power of d: 2.72
  d = 10.0 nm: 2.135e+06; local power of d: 2.83
Neglected effects: mobility, cm^2/(V s)
  q-dependent response: 3787
  Hubbard local field: 4545
  thick HfO2, no gate: 4e+04
  HfO2 and metal gate: 4.594e+04
  channel thickness: 1.862e+04
  thickness, HfO2, gate, q-response: 1.315e+05
mean depth of channel electrons: 1.645 nm
full/Born rate at k_F, attractive: 0.9306
full/Born rate at k_F, repulsive: 0.7893
k_F times mean free path: 24.94
lowest-subband share at 300 K: 72.92 %
SiO2 field: 2.784 MV/cm
distant-law ratio at d = 400 nm, 0 K: 0.996
```
